# Van Vleck susceptibility of Eu³⁺ with a J = 0 ground level: a program that tests the result

```python
# Van Vleck paramagnetism of a free 7F ion (Eu3+, L = S = 3, ground level J = 0).
# Result under test, with x = lambda/kT and p0 = population of J = 0:
#   mu_eff^2 = (9/4) <J(J+1)> + (49 p0 - 1)/(2 x)
# where chi = mu0 muB^2 mu_eff^2/(3 kT) per ion and H = lambda L.S + muB B (Lz + 2 Sz).
# Energies are in cm^-1; the field variable h = muB B is also in cm^-1.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

K_CM = const.k / (const.h * const.c * 100)
MUB = const.physical_constants["Bohr magneton"][0]
MUB_CM = MUB / (const.h * const.c * 100)
G_E = abs(const.physical_constants["electron g factor"][0])
J = np.arange(7)
DEG = 2 * J + 1


def angular_matrices(j):
    m = np.arange(j, -j - 1, -1.0)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


jz, jp = angular_matrices(3)
one = np.eye(7)
Lz, Sz = np.kron(jz, one), np.kron(one, jz)
LS = Lz @ Sz + 0.5 * (np.kron(jp, jp.T) + np.kron(jp.T, jp))
J2 = 24 * np.eye(49) + 2 * LS
MZ = Lz + 2 * Sz


def moment_sq_numeric(h0, kT, mz=MZ):
    """3 kT chi/(mu0 muB^2) from a finite difference of the free energy."""
    def free_energy(h):
        e = np.linalg.eigvalsh(h0 + h * mz)
        return e[0] - kT * np.log(np.exp(-(e - e[0]) / kT).sum())
    h = 0.002 * kT
    return 3 * kT * (-2) * (free_energy(h) - free_energy(0.0)) / h**2


def populations(levels, kT):
    w = DEG * np.exp(-(levels - levels[0]) / kT)
    return w / w.sum()


def lande_levels(lam):
    return lam * J * (J + 1) / 2


def moment_parts(lam, kT):
    """Curie part, ground second-order part, excited second-order part."""
    p = populations(lande_levels(lam), kT)
    x = lam / kT
    return 2.25 * (p @ (J * (J + 1))), 24 * p[0] / x, -(1 - p[0]) / (2 * x)


def moment_sq(lam, kT):
    p = populations(lande_levels(lam), kT)
    return 2.25 * (p @ (J * (J + 1))) + (49 * p[0] - 1) * kT / (2 * lam)


def moment_sq_levels(levels, kT):
    """Same quantity for arbitrary level energies, pure 7F states."""
    p = populations(levels, kT)
    per_state = p / DEG
    q = J[1:] * (49 - J[1:]**2) / 12
    pairs = 2 * q * (per_state[:-1] - per_state[1:]) / np.diff(levels)
    return 2.25 * (p @ (J * (J + 1))) + 3 * kT * pairs.sum()


lam, T = 300.0, 300.0
kT = K_CM * T
levels = lande_levels(lam)

# Level energies and degeneracies from diagonalization
e0 = np.linalg.eigvalsh(lam * LS)
assert np.allclose(e0 - e0[0], np.repeat(levels, DEG), atol=1e-8)

# Moments inside each level, and strengths between levels
vals, vecs = np.linalg.eigh(J2)
blocks = [vecs[:, np.abs(vals - j * (j + 1)) < 1e-6] for j in J]
strength = np.zeros((7, 7))
for a in J:
    inside = np.linalg.eigvalsh(blocks[a].T @ MZ @ blocks[a])
    assert np.allclose(inside, 1.5 * np.arange(-a, a + 1), atol=1e-9)
    for b in J:
        strength[a, b] = np.sum((blocks[a].T @ MZ @ blocks[b])**2)
        if abs(a - b) > 1:
            assert strength[a, b] < 1e-18
for j in J[1:]:
    assert abs(strength[j - 1, j] - j * (49 - j * j) / 12) < 1e-9

# Second-order polarizability of each level from the field shift of its centre
h_small = 0.3
eh = np.linalg.eigvalsh(lam * LS + h_small * MZ)
edges = np.concatenate(([0], np.cumsum(DEG)))
alpha = np.array([-2 * np.mean(eh[edges[j]:edges[j + 1]] - e0[edges[j]:edges[j + 1]])
                  / h_small**2 for j in J])
alpha_formula = np.array([8 / lam] + [-1 / (6 * lam)] * 6)
# the remaining fourth-order field term is of relative order (h/lambda)^2
assert np.allclose(alpha, alpha_formula, rtol=2e-3, atol=0)

# Full susceptibility against the free energy
worst = 0.0
for lam_test in (240.0, 300.0, 370.0):
    for temp in (30.0, 100.0, 300.0, 1000.0, 5000.0):
        exact = moment_sq_numeric(lam_test * LS, K_CM * temp)
        error = abs(moment_sq(lam_test, K_CM * temp) / exact - 1)
        worst = max(worst, error)
assert worst < 2e-4

# Limits of low and high temperature
trace_limit = 3 * np.trace(MZ @ MZ) / 49
assert abs(moment_sq(1e-5, 1.0) - trace_limit) < 0.01
assert abs(trace_limit - (3 * 4 + 4 * 3 * 4)) < 1e-9
cold = K_CM * 10
assert abs(moment_sq_numeric(lam * LS, cold) / (24 * cold / lam) - 1) < 1e-4

# Roles of the three parts at the example temperature
curie, ground, excited = moment_parts(lam, kT)
total = moment_sq(lam, kT)
numeric = moment_sq_numeric(lam * LS, kT)
assert abs(curie + ground + excited - numeric) < 2e-3
frozen = 3 * kT * alpha[0]
assert ground > curie > abs(excited) and frozen > numeric

# Model in which the interval from J-1 to J, divided by J, shrinks as J grows
lam_s, c_s = 375.0, 0.009
levels_s = lam_s / 2 * J * (J + 1) * (1 - c_s * J * (J + 1))
h0_s = lam_s / 2 * (J2 - c_s * J2 @ J2)
total_s = moment_sq_levels(levels_s, kT)
assert abs(total_s / moment_sq_numeric(h0_s, kT) - 1) < 2e-4

lam_34 = brentq(lambda v: np.sqrt(moment_sq(v, kT)) - 3.4, 150, 600)
assert abs(np.sqrt(moment_sq_numeric(lam_34 * LS, kT)) - 3.4) < 1e-3
moment_ge = np.sqrt(moment_sq_numeric(lam * LS, kT, Lz + G_E * Sz))


def chi_si(mu2, temp):
    return const.mu_0 * const.N_A * MUB**2 * mu2 / (3 * const.k * temp)


def chi_cgs(mu2, temp):
    return chi_si(mu2, temp) * 1e6 / (4 * np.pi)


pop = populations(levels, kT)
print(f"lambda = {lam:.0f} cm^-1, T = {T:.0f} K, kT = {kT:.2f} cm^-1")
print(f"x = lambda/kT = {lam / kT:.4f}")
print(f"muB times 1 T = {MUB_CM:.4f} cm^-1")
print(f"Z = {1 / pop[0]:.4f}")
print("J, E_J (cm^-1), population, strength Q_J to J-1")
for j in J:
    q_j = strength[j - 1, j] if j else 0.0
    print(f"{j}  {levels[j]:6.0f}  {pop[j]:.3e}  {q_j:.3f}")
print(f"<J(J+1)> = {pop @ (J * (J + 1)):.4f}")
print(f"mu_eff^2, Curie part = {curie:.3f}")
print(f"mu_eff^2, J=0 second-order part = {ground:.3f}")
print(f"mu_eff^2, excited second-order part = {excited:.3f}")
print(f"mu_eff^2, total by formula = {total:.3f}")
print(f"mu_eff^2, from free energy = {numeric:.3f}")
print(f"share of J=0 part in mu_eff^2 = {100 * ground / total:.1f} %")
print(f"mu_eff = {np.sqrt(total):.3f} muB")
print(f"mu_eff, Curie part alone = {np.sqrt(curie):.3f} muB")
print(f"mu_eff, all ions kept in J=0 = {np.sqrt(frozen):.3f} muB")
print(f"mu_eff with free-electron g_s = {moment_ge:.3f} muB")
print(f"molar chi = {chi_cgs(total, T):.3e} cm^3/mol (cgs)")
print(f"molar chi = {chi_si(total, T):.3e} m^3/mol (SI)")
chi_zero = chi_cgs(24 * cold / lam, 10.0)
print(f"molar chi for T -> 0 = {chi_zero:.3e} cm^3/mol (cgs)")
print(f"high-T limit: mu_eff = {np.sqrt(trace_limit):.3f} muB")
print("T (K), mu_eff (muB), molar chi (cm^3/mol, cgs), lambda = 300 cm^-1")
for temp in (10, 50, 100, 200, 300, 400, 600, 1000):
    m2 = moment_sq(lam, K_CM * temp)
    print(f"{temp:5d}  {np.sqrt(m2):.3f}  {chi_cgs(m2, temp):.3e}")
print("lambda (cm^-1), mu_eff (muB) at 300 K")
for v in (240, 270, 300, 330, 370):
    print(f"{v:4d}  {np.sqrt(moment_sq(v, kT)):.3f}")
print(f"lambda giving mu_eff = 3.4 at 300 K: {lam_34:.1f} cm^-1")
print(f"shrinking interval/J: lambda' = {lam_s:.0f} cm^-1, c = {c_s}")
print(f"  E_1, E_2, E_6 = {levels_s[1]:.0f}, {levels_s[2]:.0f}, {levels_s[6]:.0f} cm^-1")
print(f"  mu_eff at 300 K = {np.sqrt(total_s):.3f} muB")
print(f"largest relative error, formula vs free energy = {worst:.1e}")
print("all assertions hold")
```

It prints:

```
lambda = 300 cm^-1, T = 300 K, kT = 208.51 cm^-1
x = lambda/kT = 1.4388
muB times 1 T = 0.4669 cm^-1
Z = 1.7796
J, E_J (cm^-1), population, strength Q_J to J-1
0       0  5.619e-01  0.000
1     300  3.999e-01  4.000
2     900  3.750e-02  7.500
3    1800  7.009e-04  10.000
4    3000  2.854e-06  11.000
5    4500  2.620e-09  10.000
6    6300  5.517e-13  6.500
<J(J+1)> = 1.0333
mu_eff^2, Curie part = 2.325
mu_eff^2, J=0 second-order part = 9.373
mu_eff^2, excited second-order part = -0.152
mu_eff^2, total by formula = 11.546
mu_eff^2, from free energy = 11.546
share of J=0 part in mu_eff^2 = 81.2 %
mu_eff = 3.398 muB
mu_eff, Curie part alone = 1.525 muB
mu_eff, all ions kept in J=0 = 4.084 muB
mu_eff with free-electron g_s = 3.405 muB
molar chi = 4.813e-03 cm^3/mol (cgs)
molar chi = 6.048e-08 m^3/mol (SI)
molar chi for T -> 0 = 6.953e-03 cm^3/mol (cgs)
high-T limit: mu_eff = 7.746 muB
T (K), mu_eff (muB), molar chi (cm^3/mol, cgs), lambda = 300 cm^-1
   10  0.746  6.953e-03
   50  1.668  6.955e-03
  100  2.348  6.897e-03
  200  3.063  5.864e-03
  300  3.398  4.813e-03
  400  3.622  4.101e-03
  600  3.954  3.259e-03
 1000  4.461  2.488e-03
lambda (cm^-1), mu_eff (muB) at 300 K
 240  3.571
 270  3.480
 300  3.398
 330  3.323
 370  3.230
lambda giving mu_eff = 3.4 at 300 K: 299.2 cm^-1
shrinking interval/J: lambda' = 375 cm^-1, c = 0.009
  E_1, E_2, E_6 = 368, 1064, 4898 cm^-1
  mu_eff at 300 K = 3.249 muB
largest relative error, formula vs free energy = 3.6e-06
all assertions hold
```
